# Dividing Devices Between Two Stress Voltages for Breakdown Lifetime Projection

## What a poor division costs

Sixty oxide capacitors are to be broken down at two elevated gate voltages, and their lifetimes extrapolated to the operating voltage. The higher stress gives results in seconds, so it is tempting to put 48 devices there and 12 at the lower stress. In the example below, this makes the variance of the projected mean log lifetime 76 % larger than the best division does. Since the variance at a fixed division is proportional to $1/N$, the 60 devices then do the work of about $60/1.76\approx34$ well-divided ones.

The best division follows from how the extrapolation weights the two groups.

## Model and conventions

Let $V_0$ be the operating voltage and $V_1<V_2$ the two fixed stress voltages, with $V_0<V_1$. All logarithms are natural, and lifetimes inside them are in seconds. Define

$$r=\ln(V/V_0),\qquad r_1=\ln(V_1/V_0),\qquad r_2=\ln(V_2/V_0),$$

so that operation lies at $r=0$ and $0<r_1<r_2$. The log lifetime $y=\ln t$ of device $j$ at stress $i$ is

$$y_{ij}=\alpha-n\,r_i+\epsilon_{ij}.$$

Here $n$ is the voltage exponent, since $t\propto V^{-n}$. The errors $\epsilon_{ij}$ are independent, with mean zero and the same standard deviation $s$ at both stresses. Every device is run to breakdown. The target is $\alpha$, the mean log lifetime at $V_0$. There are $n_1$ devices at $V_1$ and $n_2$ at $V_2$, with $n_1+n_2=N$ fixed.

## The extrapolation as a difference of two means

Let a trial line have the values $L_1$ and $L_2$ at the two stresses, and let $\bar y_i$ be the mean of group $i$. Writing $y_{ij}-L_i=(y_{ij}-\bar y_i)+(\bar y_i-L_i)$ and squaring gives

$$\sum_{i,j}(y_{ij}-L_i)^2=\sum_{i,j}(y_{ij}-\bar y_i)^2+\sum_i n_i(\bar y_i-L_i)^2 .$$

The cross term vanishes because deviations from a group mean sum to zero. The first sum does not depend on the line. The second can be made zero, because a line can pass through any two points with different $r$. The least-squares line therefore passes through both group means, and its value at $r=0$ is

$$\hat y_0=\bar y_1+\frac{\bar y_2-\bar y_1}{r_2-r_1}(0-r_1)
=\frac{r_2}{r_2-r_1}\,\bar y_1-\frac{r_1}{r_2-r_1}\,\bar y_2 .$$

With

$$a=\frac{r_2}{r_2-r_1},\qquad b=\frac{r_1}{r_2-r_1},$$

this reads $\hat y_0=a\bar y_1-b\bar y_2$, where

$$a-b=1,\qquad a+b=\frac{r_1+r_2}{r_2-r_1}.$$

Both weights are positive and $a>b$: an error in the mean nearer to operation is carried to $V_0$ with the larger weight. The estimate is unbiased, since $a(\alpha-nr_1)-b(\alpha-nr_2)=\alpha-n(ar_1-br_2)$ and $ar_1=br_2$.

## The best division

A group mean has variance $s^2/n_i$, and the groups are independent. The minus sign before $b$ disappears on squaring:

$$\mathrm{Var}\,\hat y_0=s^2\left(\frac{a^2}{n_1}+\frac{b^2}{n_2}\right)
=\frac{s^2}{N}\left(\frac{a^2}{f}+\frac{b^2}{1-f}\right),\qquad f=\frac{n_1}{N}.$$

Treat $f$ for now as a real number between 0 and 1. Subtract $(a+b)^2$ from the last bracket and use the common denominator $f(1-f)$. The numerator is

$$a^2(1-f)+b^2f-(a+b)^2f(1-f)
=a^2-2a(a+b)f+(a+b)^2f^2 ,$$

because the coefficient of $f$ is $-a^2+b^2-(a+b)^2=-2a(a+b)$. This is a perfect square, so

$$\frac{a^2}{f}+\frac{b^2}{1-f}=(a+b)^2+\frac{[a-(a+b)f]^2}{f(1-f)} .$$

The last term is never negative, and it vanishes at one value of $f$:

$$f^*=\frac{a}{a+b}=\frac{r_2}{r_1+r_2}.$$

Hence

$$\boxed{\frac{n_1}{n_2}=\frac{a}{b}=\frac{\ln(V_2/V_0)}{\ln(V_1/V_0)}},\qquad
\mathrm{Var}_{\min}=\frac{s^2}{N}\left(\frac{r_1+r_2}{r_2-r_1}\right)^2 .$$

The lower stress receives the larger share, although with whole devices a small even $N$ can still give equal groups. The ratio depends on the three voltages but not on $n$, $s$ or $N$, so it can be fixed before any device is broken.

**Whole devices.** As a function of real $n_1$, the variance has second derivative $s^2[2a^2/n_1^3+2b^2/(N-n_1)^3]>0$. It falls up to $Nf^*$ and rises beyond it, so the best integer is one of the two neighbours of $Nf^*$. Compare their variances, keeping at least one device at each stress.

## The penalty for another division, and two limits

Dividing the completed square by $(a+b)^2$ gives the relative excess of variance over the real-valued minimum:

$$P(f)=\frac{(f-f^*)^2}{f(1-f)} .$$

For an equal division, $f^*-\tfrac12=(a-b)/[2(a+b)]=1/[2(a+b)]$, so

$$P(\tfrac12)=4\left(f^*-\tfrac12\right)^2=\frac1{(a+b)^2}.$$

Since $a+b=1+2b>1$, an equal division costs less than a factor of two in variance.

*Long extrapolation.* Let $V_1$ approach $V_2$ with $V_0$ fixed. Then $a+b\to\infty$, $f^*\to\tfrac12$ and $P(\tfrac12)\to0$. The error now comes mainly from the slope. The fitted exponent $\hat n=(\bar y_1-\bar y_2)/(r_2-r_1)$ has variance $s^2(1/n_1+1/n_2)/(r_2-r_1)^2=s^2N/[n_1n_2(r_2-r_1)^2]$, which is least for equal groups. In this limit equal groups are nearly best, but the minimum variance itself diverges.

*Short extrapolation.* Let $V_1$ approach $V_0$ with $V_2$ fixed. Then $b\to0$, $a\to1$ and $f^*\to1$. The lower group measures the wanted lifetime almost directly, the upper group contributes little, and an equal division approaches twice the minimum variance.

## Weibull lifetimes

Oxide breakdown times are usually described by a Weibull distribution. The fraction failed by time $t$ is $F=1-\exp[-(t/\eta)^\beta]$, where $\eta$ is the characteristic life (63.2 % failed) and $\beta$ the shape. The variable $W=(t/\eta)^\beta$ then has the exponential density $e^{-W}$, and

$$\ln t=\ln\eta+\frac1\beta\ln W .$$

The mean of $\ln W$ is $-\gamma$, with $\gamma=0.5772\ldots$ Euler's constant, and its variance is $\pi^2/6$. Equal scatter therefore means a common shape, with $s=\pi/(\beta\sqrt6)$. The mean log life lies below $\ln\eta$ by $\gamma/\beta$ at every voltage. In the extrapolation this offset is multiplied by $a-b=1$, so adding $\gamma/\beta$ to $\hat y_0$ estimates $\ln\eta$ at $V_0$. For known $\beta$ the variance is unchanged.

## Maximum likelihood and low failure fractions

In practice $\beta$ is unknown, and the wanted lifetime is that of a small failure fraction on a large chip. It must be checked whether the same division still serves.

Write $\sigma=1/\beta$, $\mu_i=\ln\eta_i$ and $u=(y-\mu_i)/\sigma=\ln W$. The log density of $y$ is $-\ln\sigma+u-e^u$. Since $\partial u/\partial\mu_i=-1/\sigma$ and $\partial u/\partial\sigma=-u/\sigma$, its derivatives are

$$\frac{\partial}{\partial\mu_i}:\ \frac{W-1}{\sigma},\qquad
\frac{\partial}{\partial\sigma}:\ \frac{(W-1)\ln W-1}{\sigma}.$$

The Fisher information per device consists of the mean products of these derivatives. They follow from $\langle W^p(\ln W)^m\rangle=\Gamma^{(m)}(p+1)$, the $m$-th derivative of the gamma function. Differentiating $\Gamma(x+1)=x\Gamma(x)$ gives, from $\Gamma'(1)=-\gamma$, the values $\Gamma'(2)=1-\gamma$ and $\Gamma'(3)=3-2\gamma$. In units of $1/\sigma^2$:

- For $\mu\mu$: $\langle(W-1)^2\rangle=1$.
- For $\mu\sigma$: $\langle(W-1)^2\ln W\rangle=(3-2\gamma)-2(1-\gamma)-\gamma=1-\gamma\equiv k$. The term $-\langle W-1\rangle$ is zero.
- For $\sigma\sigma$: $\langle(W-1)^2\ln^2W\rangle-2\langle(W-1)\ln W\rangle+1$. With $G=\Gamma''(1)=\gamma^2+\pi^2/6$, differentiating twice gives $\Gamma''(2)=G-2\gamma$ and $\Gamma''(3)=2G-6\gamma+2$. The first mean is $\Gamma''(3)-2\Gamma''(2)+G=G-2\gamma+2$, and the second is $(1-\gamma)+\gamma=1$. The total is $G-2\gamma+1=k^2+\pi^2/6$.

For small changes of the parameters, the information of all devices forms the quadratic expression

$$\frac1{\sigma^2}\left[\sum_i n_i(\delta\mu_i+k\,\delta\sigma)^2+\frac{\pi^2}{6}N\,\delta\sigma^2\right].$$

It has no cross terms in the variables $\nu_i=\mu_i+k\sigma$ and $\sigma$. For large samples their estimates are therefore uncorrelated, with variances $\sigma^2/n_i$ and $6\sigma^2/(\pi^2N)$.

A quantile at $V_0$ is $q=\mu_0+z\sigma$, with $\mu_0=a\mu_1-b\mu_2$ and $z=\ln[-\ln(1-F)]$ on the test area. Substituting $\mu_i=\nu_i-k\sigma$ and using $a-b=1$ gives

$$q=a\nu_1-b\nu_2+(z-k)\sigma ,$$

$$\mathrm{Var}\,\hat q\simeq\frac1{\beta^2}\left[\frac{a^2}{n_1}+\frac{b^2}{n_2}+\frac{6(z-1+\gamma)^2}{\pi^2N}\right].$$

The last term contains $N$ but not the division. The same $n_1/n_2=a/b$ is best for every quantile, within large-sample theory and without censoring.

If a chip has $A$ times the test area and its parts fail independently, its survival probability is that of the test device to the power $A$. Then $A(t/\eta)^\beta=-\ln(1-F)$, so the formula holds with $z=\ln[-\ln(1-F)]-\ln A$.

## Worked example

Take $V_0=1.5$ V, $V_1=2.8$ V, $V_2=3.2$ V, $n=44$, $\beta=1.3$, $N=60$ and a characteristic life of 20 s at $V_2$. These are round values in the rough regime of a 2 nm SiO$_2$ gate oxide. Then

$$r_1=\ln\frac{2.8}{1.5}=0.6242,\quad r_2=\ln\frac{3.2}{1.5}=0.7577,\quad a=5.674,\quad b=4.674 .$$

The best fraction is $f^*=5.674/10.348=0.5483$, so $Nf^*=32.90$ and the division is 33 and 27. An equal division has only 0.93 % more variance, in line with $1/10.348^2$. The 12/48 division has $f=0.2$ and $P=(0.3483)^2/0.16=0.758$. The optimum is flat, and what matters here is to avoid a strongly lopsided test.

One device has scatter $s=\pi/(1.3\sqrt6)=0.987$. The standard deviation of the least-squares estimate is

$$0.987\sqrt{\frac{5.674^2}{33}+\frac{4.674^2}{27}}=1.32 ,$$

a factor of 3.7 in lifetime. In 20,000 simulated experiments it was 1.31. The fitted exponent has a standard deviation of 1.9.

Maximum likelihood gives 1.03 for $\ln\eta$ at $V_0$ in large-sample theory and 1.04 in simulation with 60 devices. The gain over least squares arises because its leading terms carry $1/\beta^2$ in place of $s^2=\pi^2/(6\beta^2)$.

For a chip with $10^5$ times the test area and a failed fraction of $10^{-4}$, $z=-9.21-11.51=-20.72$. The characteristic life on the test area at $V_0$ is $1.91\times10^8$ years, and the chip life is this times $e^{-20.72/1.3}$, or 23 years. The standard deviation of its logarithm is 1.93, a factor of 6.9. The shape term supplies 72 % of that variance. The division affects the remaining 28 %, so the 12/48 division raises the total by about $0.28\times0.76\approx21$ %.

The simulation also shows a bias: the mean fitted log chip life lies 0.37 above the true value, an optimistic factor of about 1.4. The large-sample variance does not contain this error.

**Test time and the choice of $V_1$.** The characteristic life at 2.8 V is $20\,(3.2/2.8)^{44}\approx7100$ s. All 33 devices have failed by time $t$ with probability $[1-e^{-(t/\eta_1)^\beta}]^{33}$, which reaches one half at 5.6 h. Running every device to breakdown is then practicable if the devices are stressed in parallel.

Lowering $V_1$ to 2.7 V, with $V_2$ and $N$ held fixed and the best division used in each case, multiplies the variance of the projected mean log life by 0.586. For the chip life only the part that does not come from the shape is reduced in this way. At 2.8 V the same reduction for the mean log life would need $60/0.586\approx102$ devices. The price is a characteristic test time 4.95 times longer. At $V_1=2.0$ V the best fraction would be 0.725 and an equal division would cost 20 %, but the characteristic test time would be about 600 years.

## When the assumptions fail

**Unequal scatter.** If the standard deviations are $s_1$ and $s_2$, the variance is $(as_1)^2/n_1+(bs_2)^2/n_2$. This is the previous expression with $a\to as_1$ and $b\to bs_2$, so the same algebra gives

$$\frac{n_1}{n_2}=\frac{as_1}{bs_2}.$$

With $s_2$ larger than $s_1$ by 20 %, the best fraction in the example becomes 0.503. Keeping $f^*=0.548$ costs 0.8 % in variance. The division is thus insensitive, but the projected lifetime is not. For Weibull data, unequal scatter means unequal shapes. The offsets $\gamma/\beta_i$ then differ, and adding $\gamma/\beta_1$ overestimates the extrapolated $\ln\eta$ by $0.2\,b\gamma/\beta_1\approx0.4$. A common-shape fit returns $\beta\approx1.19$ and puts the log chip life about 1.8 below its value for $\beta=1.3$.

**Errors shared by a group.** Suppose all devices at stress $i$ share an additional independent error of variance $\tau_i^2$, for instance from the voltage setting. It adds $a^2\tau_1^2+b^2\tau_2^2$ to the variance. This does not depend on the division, so the optimum stays, but more devices do not reduce it.

**Censoring.** If the test at $V_1$ is stopped early, the devices there carry less information than assumed, and the derivation no longer applies.

**The voltage law.** Two stress voltages determine a line but cannot test it. Suppose instead that $\ln t$ is linear in $V$. The algebra is unchanged with $r_i$ replaced by $V_i-V_0$, so $n_1/n_2=1.7/1.3$ and $f^*=0.567$, or 34 devices at $V_1$. The division hardly moves, but the lifetime does. Through the same two stress lifetimes, the slope is $44\times0.1335/0.4=14.7$ per volt. From $V_1$ to $V_0$ the log life then rises by $14.7\times1.3=19.1$, against $44\times0.6242=27.5$ for the power law. The difference is 8.4, or 3.6 decades, far above the statistical 1.3. With $\beta$ and the area scaling held fixed, the chip life falls from 23 years to about two days. A law linear in $1/V$ moves the result the other way: the log life rises by 40.7 from $V_1$ to $V_0$, 5.8 decades above the power law, and the best division has 32 devices at $V_1$.

## The model beside real oxides

For oxides near 2 nm, a power law with an exponent of some tens and a Weibull shape somewhat above one are roughly typical. The nominal fields $V/d$ of 14 and 16 MV/cm belong to strongly accelerated tests. They are not the true oxide fields, because part of the gate voltage falls in the electrodes. The assumption with the largest effect among those sized here is the continuation of one voltage law down to operation, worth several decades in either direction among the laws above. Tunnelling current matters too. A rough semiclassical (WKB) estimate, with a 3.1 eV barrier, an oxide mass of 0.4 electron masses and the whole gate voltage across the oxide, gives about 50 and 170 A/cm$^2$ at the two stresses. With a $10^{-6}$ cm$^2$ device and 100 ohm in series, 5 and 17 mV are lost. Each measured log life is then too long by about $n\,\delta V/V$, or 0.08 and 0.24. The extrapolated value shifts by $5.67\times0.08-4.67\times0.24\approx-0.7$, about half a standard deviation on the pessimistic side. The sign held in every setting tried, but the size did not. With the current evaluated at the reduced voltage, the shift is about $-0.1$ for an oxide mass of 0.5 and $-3$ for 0.3, $-0.3$ at 2.1 nm and $-1.2$ at 1.9 nm, and $-0.1$ if 85 % of the gate voltage falls across the oxide. The correction should be made from the measured current. Finally, if stress is at 125 °C and use at 105 °C, a rough activation energy of 0.6 eV lengthens the life by a factor of 2.5.

For the numbers used here, the best division improves on the 12/48 test without extra devices, although more of them must run at the slower stress. This holds when the number of devices is the limit. If devices are stressed one at a time, 33/27 takes about 60 hours against 22 for 12/48. With total time fixed and mean times $c_1$, $c_2$ per device, minimising the variance gives $n_1/n_2=(a/b)\sqrt{c_2/c_1}$, here about 1 to 16. In 22 hours the 33:27 ratio allows only about 22 devices and has about 55 % more variance than 12/48. Lowering $V_1$ by 0.1 V reduces the variance of the mean log life about as much as replacing the 12/48 division by the best one, but it makes the characteristic test time about five times longer. The choice of voltage law changes the projected lifetime itself, by far more than the statistical error. The main values are collected in the numerical output below.

## Computed results

```
V0, V1, V2 = 1.5, 2.8, 3.2 V; oxide 2.0 nm
exponent 44, Weibull shape 1.3, devices 60
nominal fields V/d: 14.0, 16.0 MV/cm
r1 = 0.6242, r2 = 0.7577
weights a = 5.674, b = 4.674, a+b = 10.348
optimal ratio n1/n2 = 1.2139, fraction f* = 0.5483
real optimum n1 = 32.90; integers 33 and 27
variance excess of 30/30 split: 0.93 %
variance excess of 12/48 split: 75.8 %
scatter s of ln t, one device: 0.9866
characteristic life at V2: 20.0 s, at V1: 7123 s
characteristic life at V0, test area: 1.91e+08 years
least-squares sd of ln t at V0: 1.318
  same, simulated: 1.312
  as a factor in lifetime: 3.74
sd of fitted exponent: 1.92
ML sd of ln eta at V0, large-sample: 1.028
  same, simulated with 60 devices: 1.038
chip/test area 1e+05, failed fraction 1e-04
z for chip quantile: -20.723
chip lifetime at V0: 22.8 years
ML sd of ln chip life, large-sample: 1.933
  same, simulated: 1.952; bias +0.371
  share of variance from shape: 71.7 %
V1 = 2.7 V: variance x 0.586, f* = 0.5631
  characteristic test time x 4.95
V1 = 2.0 V: f* = 0.7248, equal-split excess 20.2 %
  characteristic test time 607 years
median time of last failure at V1: 5.61 h
exponential law: ln life at V0 lower by 8.37
  that is 3.63 decades; its f* = 0.5667
scatter 20 % larger at V2: best f = 0.5029
  variance excess of using f*: 0.83 %
WKB barrier 3.1 eV, oxide mass 0.4 m
tunnel current at V1, V2: 52, 174 A/cm2
test area 1e-06 cm2, series resistance 100 ohm
voltage lost at V1, V2: 5.2, 17.4 mV
  resulting bias of ln life at V0: -0.654
use at 105 C, stress at 125 C, 0.6 eV: life x 2.52
```
